# Singlet and doublet ground states of a quantum-dot Josephson junction

## Problem

A quantum dot with one spin-degenerate level $\varepsilon$, measured from the chemical potential of the leads, and a repulsion $U>0$ between its two electrons joins two superconductors, $\alpha=L,R$. Both have the gap $\Delta$; their phases are $\phi_L=\phi/2$ and $\phi_R=-\phi/2$. With $n_\sigma=d_\sigma^\dagger d_\sigma$ and $N=n_\uparrow+n_\downarrow$,

$$
H=\varepsilon N+Un_\uparrow n_\downarrow+\sum_{\alpha k}\Big[\sum_\sigma\xi_k c^\dagger_{\alpha k\sigma}c_{\alpha k\sigma}-\big(\Delta e^{i\phi_\alpha}c^\dagger_{\alpha k\uparrow}c^\dagger_{\alpha k\downarrow}+\text{h.c.}\big)\Big]+\sum_{\alpha k\sigma}t_\alpha\big(c^\dagger_{\alpha k\sigma}d_\sigma+\text{h.c.}\big).
$$

The label $k\downarrow$ denotes the time-reversed partner of $k\uparrow$, and $t_\alpha$ is real. The leads are described in mean field; the dot interaction is kept in full. Each band is flat, with density of states $\rho$ per spin for $-D<\xi_k<D$. Define $\Gamma_\alpha=\pi\rho t_\alpha^2$ and $\Gamma=\Gamma_L+\Gamma_R$.

Let $D\to\infty$ first and $\Delta\to\infty$ afterwards. For which $\varepsilon$, $U$, $\Gamma$ and $\phi$ is the ground state a spin doublet, and what happens to the supercurrent where the ground state changes?

## A tempting solution

An infinite gap leaves no lead excitations at finite energy, so the leads can only supply the dot with a pairing amplitude $\Gamma_\phi$. For equal couplings this amplitude is $\Gamma\cos(\phi/2)$, which is correct and is derived below. Near half filling, replace the interaction by its spin-symmetric mean field with $\langle n_\sigma\rangle=1/2$:

$$
Un_\uparrow n_\downarrow\;\to\;\frac U2N-\frac U4 .
$$

With $\xi=\varepsilon+U/2$ the dot becomes a quadratic problem,

$$
H_{\rm MF}=\xi N-\big(\Gamma_\phi d^\dagger_\uparrow d^\dagger_\downarrow+\text{h.c.}\big)-\frac U4 ,
$$

whose quasiparticles have the energy $R=\sqrt{\xi^2+|\Gamma_\phi|^2}$. The ground state is the quasiparticle vacuum, a singlet. A doublet contains one quasiparticle and costs $R\ge0$ more. The conclusion would be that the doublet is never the sole ground state: at best it is degenerate with the singlet, when $\xi=0$ and $\Gamma_\phi=0$.

## Where it fails

The pairing is right, and so is the shift of the level to $\xi$. The fault is in what the replacement discards. Since $n_\sigma^2=n_\sigma$, we have $N^2=N+2n_\uparrow n_\downarrow$, hence $(N-1)^2=1-N+2n_\uparrow n_\downarrow$. Solving for the interaction gives an identity:

$$
Un_\uparrow n_\downarrow=\frac U2N-\frac U2+\frac U2(N-1)^2 .
$$

The last term is $U/2$ for $N=0$ and $N=2$, and zero for $N=1$. Pairing changes $N$ by two, so this term is a constant within each parity sector, but a different constant in each. The mean field replaces it by $U/4$ in both. It therefore puts the even states too low by $U/4$ and the odd states too high by $U/4$. The error in their difference is $U/2$, which is what decides the ground state.

## The pairing produced by the leads

The leads are quadratic, so they can be integrated out without approximating the dot interaction. Use the spinors $(c_{\alpha k\uparrow},c^\dagger_{\alpha k\downarrow})$ and $(d_\uparrow,d^\dagger_\downarrow)$, with Pauli matrices $\tau_i$ acting on them. The lead matrix is

$$
h_{\alpha k}=\begin{pmatrix}\xi_k&-\Delta e^{i\phi_\alpha}\\-\Delta e^{-i\phi_\alpha}&-\xi_k\end{pmatrix},\qquad h_{\alpha k}^2=\xi_k^2+\Delta^2 .
$$

Tunnelling is $t_\alpha\tau_3$, because exchanging the operators in the hole component gives a minus sign. The dot self-energy at imaginary frequency is

$$
\Sigma(i\omega)=\sum_{\alpha k}t_\alpha^2\,\tau_3(i\omega-h_{\alpha k})^{-1}\tau_3,\qquad
(i\omega-h_{\alpha k})^{-1}=-\frac{i\omega+h_{\alpha k}}{\omega^2+\xi_k^2+\Delta^2}.
$$

The two factors $\tau_3$ reverse the sign of the off-diagonal elements:

$$
\tau_3h_{\alpha k}\tau_3=\xi_k\tau_3+\Delta M_\alpha,\qquad
M_\alpha=\begin{pmatrix}0&e^{i\phi_\alpha}\\e^{-i\phi_\alpha}&0\end{pmatrix}.
$$

In the sum over $k$ the term odd in $\xi_k$ cancels. With $E=\sqrt{\Delta^2+\omega^2}$, the rest follows from $\int_{-D}^{D}d\xi/(\xi^2+E^2)=(2/E)\arctan(D/E)$ and $\rho t_\alpha^2=\Gamma_\alpha/\pi$:

$$
\Sigma(i\omega)=-\sum_\alpha\Gamma_\alpha\,\frac2\pi\arctan\!\Big(\frac DE\Big)\,\frac{i\omega+\Delta M_\alpha}{E}.
$$

For $D\to\infty$ the arctangent factor becomes 1. Then, at fixed $\omega$, $\Delta\to\infty$ gives $i\omega/E\to0$ and $\Delta/E\to1$, so that $\Sigma\to-\sum_\alpha\Gamma_\alpha M_\alpha$. This is independent of frequency and acts as a term in a Hamiltonian:

$$
H_\infty=\varepsilon N+Un_\uparrow n_\downarrow-\big(\Gamma_\phi d_\uparrow^\dagger d_\downarrow^\dagger+\text{h.c.}\big),\qquad
\Gamma_\phi=\Gamma_Le^{i\phi/2}+\Gamma_Re^{-i\phi/2}.
$$

Frequencies of order $\Delta$ are not covered by a limit at fixed $\omega$, so their effect needs a separate look. To second order in $t_\alpha$, an empty dot orbital can receive an electron from the lead and a filled one can lose its electron. The weights are the BCS factors $v_k^2$ and $u_k^2$, and the cost is $\sqrt{\xi_k^2+\Delta^2}$ when dot energies are neglected beside it. In a symmetric band both weights average to $1/2$. All four dot states are therefore lowered equally, by an amount that does not depend on the phase. What remains of the differences vanishes as $\Delta\to\infty$: dot energies in the denominators contribute terms of order $\Gamma/\Delta$ times a dot energy, and fourth order in tunnelling contributes terms of order $\Gamma^2/\Delta$.

The order of the limits matters. If $\Delta\gg D$, the arctangent is about $D/\Delta$ and the pairing falls to $2D/(\pi\Delta)$ times its wide-band value. For $D=4$ meV and $\Delta=400$ meV, numerical integration gives 0.0064 of that value; for $D=4000$ meV and $\Delta=20$ meV it gives 0.997.

## Diagonalization

Let $|2\rangle=d_\uparrow^\dagger d_\downarrow^\dagger|0\rangle$. A singly occupied dot can neither accept a pair nor give one up, so the pairing term annihilates both of its spin states. They form a doublet with

$$
E_D=\varepsilon .
$$

In the even sector, $d_\downarrow d_\uparrow|2\rangle=|0\rangle$. Since $2\varepsilon+U=2\xi$,

$$
H_\infty|0\rangle=-\Gamma_\phi|2\rangle,\qquad H_\infty|2\rangle=2\xi|2\rangle-\Gamma_\phi^*|0\rangle .
$$

The eigenvalue condition is $E(E-2\xi)=|\Gamma_\phi|^2$, or $(E-\xi)^2=\xi^2+|\Gamma_\phi|^2$. The two singlets have

$$
E_\pm=\xi\pm R,\qquad R=\sqrt{\xi^2+|\Gamma_\phi|^2}.
$$

With $E_S=E_-$ and $\varepsilon-\xi=-U/2$,

$$
E_D-E_S=R-\frac U2 .
$$

This is the mean-field answer $R$ corrected by the missing $-U/2$. The doublet is the ground state for $R<U/2$. Both sides are non-negative, so squaring introduces no false solution, and the boundary is $\xi^2+|\Gamma_\phi|^2=U^2/4$. For equal couplings, $\Gamma_\phi=\Gamma\cos(\phi/2)$ and

$$
\boxed{\Big(\varepsilon+\frac U2\Big)^2+\Gamma^2\cos^2\frac\phi2=\frac{U^2}{4}}
$$

The doublet lies inside this dome. Repulsion favours it by penalizing the even states; pairing and detuning from $\xi=0$ favour the singlet. For $\Gamma\to0$ the condition becomes $|\xi|<U/2$, or $-U<\varepsilon<0$, the range in which an isolated dot holds one electron. For $U\to0$ the doublet region disappears.

At fixed gate voltage, the boundary can be crossed by changing the phase:

$$
\cos^2\frac{\phi_c}2=\frac{U^2/4-\xi^2}{\Gamma^2},\qquad 0<\frac{U^2}{4}-\xi^2<\Gamma^2 .
$$

If $U^2/4-\xi^2>\Gamma^2$, the ground state is a doublet at every phase. If $|\xi|>U/2$, it is a singlet at every phase.

### Unequal couplings

In general,

$$
|\Gamma_\phi|^2=\Gamma_L^2+\Gamma_R^2+2\Gamma_L\Gamma_R\cos\phi=\Gamma^2-4\Gamma_L\Gamma_R\sin^2\frac\phi2 ,
$$

where $\cos\phi=1-2\sin^2(\phi/2)$ was used. At $\phi=\pi$ the pairing no longer vanishes; its magnitude is $|\Gamma_L-\Gamma_R|$. The doublet is then the ground state at some phase only if $\xi^2+(\Gamma_L-\Gamma_R)^2<U^2/4$. The boxed formula is thus the case of equal couplings, and it also depends on the definition of $\Gamma_\alpha$: with $2\pi\rho t_\alpha^2$ in place of $\pi\rho t_\alpha^2$, $\Gamma$ would be replaced by $\Gamma/2$.

## Supercurrent

Write $c_{Lk\sigma}=e^{i\phi_L/2}\tilde c_{Lk\sigma}$. This moves the left phase from the pairing to the tunnelling term,

$$
H_{TL}=t_L\sum_{k\sigma}\big(e^{-i\phi_L/2}\tilde c^\dagger_{Lk\sigma}d_\sigma+e^{i\phi_L/2}d^\dagger_\sigma\tilde c_{Lk\sigma}\big).
$$

The rate at which electrons enter the dot from the left is $J=(i/\hbar)[H_{TL},N]$. Here $[\tilde c^\dagger d,N]=\tilde c^\dagger d$ and $[d^\dagger\tilde c,N]=-d^\dagger\tilde c$, while $\partial/\partial\phi_L$ multiplies the same two terms by $-i/2$ and $+i/2$. Comparison gives $J=-(2/\hbar)\,\partial H/\partial\phi_L$.

An electron has charge $-e$, and the energy depends only on $\phi=\phi_L-\phi_R$. In an eigenstate the expectation value of $\partial H/\partial\phi_L$ is the derivative of the energy. The electric current from left to right is therefore

$$
I=\frac{2e}{\hbar}\frac{\partial E}{\partial\phi}.
$$

For equal couplings, differentiating $R^2=\xi^2+\Gamma^2\cos^2(\phi/2)$ gives $2R\,\partial R/\partial\phi=-\tfrac12\Gamma^2\sin\phi$. Since $E_S=\xi-R$,

$$
I_S=\frac e\hbar\,\frac{\Gamma^2\sin\phi}{2R},\qquad I_D=0 .
$$

The doublet energy $\varepsilon$ does not depend on the phase. At zero temperature the ground-state current thus drops abruptly to zero as $\phi$ passes $\phi_c$ from below. $H_\infty$ conserves the parity of $N$, so it cannot itself turn the singlet into the doublet. The drop requires a process outside the model that changes the parity, such as a stray quasiparticle entering or leaving the dot. If the phase is swept faster than this process, the dot stays in the singlet and $I_S$ continues smoothly through $\phi_c$.

## Numbers

Take $U=0.20$ meV, $\Gamma_L=\Gamma_R=0.10$ meV and $\varepsilon=-0.08$ meV. Then $\xi=-0.08+0.10=0.02$ meV, and

$$
\cos^2\frac{\phi_c}{2}=\frac{0.0100-0.0004}{0.0400}=0.24,\qquad \phi_c=121.3^\circ .
$$

| $\phi$ | $R$ (meV) | $E_D-E_S$ (meV) |
|---|---:|---:|
| $0^\circ$ | 0.2010 | 0.1010 |
| $90^\circ$ | 0.1428 | 0.0428 |
| $150^\circ$ | 0.0555 | −0.0445 |
| $180^\circ$ | 0.0200 | −0.0800 |

The middle column is what the tempting solution takes for the doublet's excess energy. At $180^\circ$ it favours the singlet by 0.02 meV, whereas the doublet is in fact lower by 0.08 meV.

If the gate is swept at $\phi=150^\circ$, the doublet occupies $-0.186<\varepsilon<-0.014$ meV, somewhat less than the isolated-dot range from $-0.20$ to 0 meV.

An energy of 1 meV multiplied by $e/\hbar$ is 243.4 nA. At $90^\circ$ the singlet current is $243.4\times0.0400/(2\times0.1428)=34.1$ nA. Just below $\phi_c$, where $R=U/2=0.10$ meV, it is $243.4\times0.0400\times0.854/0.200=41.6$ nA. This is the height of the jump.

## What a finite gap changes

The infinite-gap result can be compared with a junction whose leads are kept explicitly. Each lead is represented by $m$ levels at $\xi_j=\Delta\tan\theta_j$, with $\theta_j$ at the midpoints of $m$ equal intervals between $-\pi/2$ and $\pi/2$ and squared tunnel amplitudes $\Gamma_\alpha\Delta/(m\cos^2\theta_j)$. The interacting problem is then diagonalized numerically. With $m=2$ and $\phi=90^\circ$, $E_D-E_S$ is 0.0538, 0.0448 and 0.0430 meV for gaps of 1, 10 and 100 meV, approaching the infinite-gap value of 0.0428 meV. With $m=3$ the value for the 1 meV gap becomes 0.0535 meV; the other two do not change in the digits shown.

For $\Delta=1$ meV, with the other parameters held fixed, the critical phase is $134.7^\circ$, $134.0^\circ$ and $133.9^\circ$ for $m=1,2,3$. Finer sampling lowers this by a further $0.1^\circ$, to $133.8^\circ$. The finite gap thus moves the boundary by about $12.5^\circ$ in favour of the singlet, although $\Gamma/\Delta$ is only 0.2. The singlet current at $90^\circ$ falls from 34.1 to 26.5 nA, by 22% of the infinite-gap value. The doublet now carries a current as well: at $150^\circ$ it is about $-1.4$ nA, opposite in sign to $\sin\phi$. The single-level infinite-gap model misses this reversed current entirely.

Temperature has a smaller effect here. Take the infinite-gap model at 50 mK, where $k_BT=4.3$ µeV, and assume that the parity has time to reach thermal equilibrium. The upper singlet lies $2R=0.20$ meV above the lower one near $\phi_c$ and is hardly occupied. The doublet has two states, so singlet and doublet are equally probable when $E_D-E_S=k_BT\ln2=3.0$ µeV. Near $\phi_c$ this difference falls by $\Gamma^2\sin\phi_c/(4R)=0.085$ meV per radian. The crossing therefore shifts by $0.0030/0.085=0.035$ rad, or $2^\circ$, to $119.3^\circ$, and the current jump is rounded.

A second dot level 2 meV higher, coupled to each lead as strongly as the first and treated with constant interaction and infinite-gap pairing, raises $E_D-E_S$ at the original $\phi_c$ by 1.5 µeV if its orbital has the same parity as the first, and by 6.3 µeV if the parity is opposite. Solving for the new crossing in this model, the boundary moves up by $1.0^\circ$ and $4.6^\circ$. The doublet current is then no longer zero: at $150^\circ$ it is $+3.1$ nA for the same parity and $-0.9$ nA for the opposite parity. These shifts belong to the infinite-gap model. They are not estimates for a junction with a 1 meV gap, because the level spacing exceeds that gap.

## Relation to real junctions

The parameters describe, roughly, a gate-defined dot in a semiconductor nanowire that is strongly screened and has large-gap contacts. The value $U=0.20$ meV corresponds to a capacitance $e^2/U$ of about 800 aF, which is large for a small dot. Aluminium contacts have a gap of roughly 0.2 meV, and charging energies of 1 meV or more are possible in small dots. Such devices break the assumption $U,\Gamma\ll\Delta$, and the boxed boundary should not be used to extract their $U$ or $\Gamma$. The $12.5^\circ$ shift found above belongs to $U/\Delta=\Gamma/\Delta=0.2$ and is not an estimate for them. The infinite-gap model also leaves no low-energy lead electrons to screen the dot spin, so it cannot describe a singlet formed by Kondo screening.

Most of the computed values are collected in the numerical output below.

## Computed results

```
level eps = -0.080 meV
repulsion U = 0.200 meV
total coupling Gamma = 0.200 meV, each lead 0.100 meV
lead gap used for finite-gap estimates = 1.000 meV
dot capacitance e^2/U = 801 aF
xi = eps + U/2 = 0.020 meV
cos^2(phi_c/2) = 0.2400
critical phase, infinite gap = 121.33 deg = 2.1176 rad
phi = 0 deg: R = 0.2010, E_singlet = -0.1810, E_D - E_S = 0.1010 meV
phi = 90 deg: R = 0.1428, E_singlet = -0.1228, E_D - E_S = 0.0428 meV
phi = 150 deg: R = 0.0555, E_singlet = -0.0355, E_D - E_S = -0.0445 meV
phi = 180 deg: R = 0.0200, E_singlet = 0.0000, E_D - E_S = -0.0800 meV
doublet window at 150 deg: eps from -0.1856 to -0.0144 meV
current unit e*(1 meV)/hbar = 243.41 nA
singlet current at 90 deg = 34.08 nA
singlet current just below phi_c = 41.58 nA
doublet current, infinite gap = 0 nA (its energy has no phase dependence)
induced pairing/Gamma, band 4000, gap 20 meV = 0.9968
induced pairing/Gamma, band 4, gap 400 meV = 0.00637
many-body E_D - E_S at 90 deg, gap 1 meV (2 levels/lead) = 0.05376 meV
many-body E_D - E_S at 90 deg, gap 10 meV (2 levels/lead) = 0.04481 meV
many-body E_D - E_S at 90 deg, gap 100 meV (2 levels/lead) = 0.04304 meV
infinite-gap E_D - E_S at 90 deg = 0.04283 meV
U = 0 check (eps 0.05 meV, phi 1.9 rad): sampled 0.10593, continuous 0.10593 meV
critical phase, gap 1 meV, 1 level(s)/lead = 134.65 deg
critical phase, gap 1 meV, 2 level(s)/lead = 134.04 deg
critical phase, gap 1 meV, 3 level(s)/lead = 133.92 deg
convergence shift from 2 to 3 levels = -0.12 deg
finite-gap shift of critical phase = 12.58 deg
singlet current at 90 deg, gap 1 meV = 26.48 nA
doublet current at 150 deg, gap 1 meV, 2 levels = -1.511 nA
doublet current at 150 deg, gap 1 meV, 3 levels = -1.436 nA
temperature = 50 mK, kT = 4.31 ueV
phase of half doublet occupation at this temperature = 119.32 deg
second level spacing = 2.0 meV
second level, same parity: E_D - E_S at phi_c = 1.47 ueV
second level, opposite parity: E_D - E_S at phi_c = 6.32 ueV
```
